\section*{Semiconductor Bloch equations from scaled Fock exchange and their Wannier limit}

\section{Exchange in a driven two-band semiconductor}

If each crystal momentum of a semiconductor is treated as an independent two-level system, linear absorption starts at the band gap and no line lies below it. A strong pulse then drives every transition with the bare field across a rigid gap. Both results miss the attraction between the excited electron and the hole it leaves. In a hybrid functional this attraction comes from the nonlocal Fock term, and its strength is set by the Fock fraction $a$.

Atomic units are used in the derivation, with masses in units of the free-electron mass. Energies in the example are in meV or eV.

\subsection{Mean-field energy and Fock matrix}

Consider one conduction band $c$ and one valence band $v$ in a three-dimensional crystal of volume $\mathcal V$. Light excites pairs without momentum transfer, so the one-particle density matrix is diagonal in $\mathbf k$. For one spin species,
\begin{equation}
\rho_{ij}(\mathbf k)=\langle c^\dagger_{j\mathbf k}c_{i\mathbf k}\rangle,\quad
\rho_{cc}=f_e,\quad \rho_{vv}=1-f_h,\quad \rho_{cv}=p .
\label{rho}
\end{equation}
Here $f_e$ and $f_h$ are electron and hole occupations, and $p$ is the interband coherence that radiates.

The wave packets are assumed to vary slowly over a unit cell. The periodic parts of the Bloch functions then overlap as $\langle u_{i,\mathbf k+\mathbf q}|u_{j\mathbf k}\rangle\simeq\delta_{ij}$, and each Coulomb vertex conserves the band index. The scaled interaction is
\begin{equation}
\frac a2\sum_{\mathbf q\ne0}V_q\sum_{ij\mathbf k\mathbf k'}
c^\dagger_{i,\mathbf k+\mathbf q}c^\dagger_{j,\mathbf k'-\mathbf q}
c_{j\mathbf k'}c_{i\mathbf k},\qquad V_q=\frac{4\pi}{\mathcal V q^2}.
\label{interaction}
\end{equation}
In a Slater determinant a product of four operators factorizes:
\begin{equation}
\langle c_1^\dagger c_2^\dagger c_3c_4\rangle
=\langle c_1^\dagger c_4\rangle\langle c_2^\dagger c_3\rangle
-\langle c_1^\dagger c_3\rangle\langle c_2^\dagger c_4\rangle .
\label{wick}
\end{equation}
Applied to (\ref{interaction}), the first product needs $\mathbf k+\mathbf q=\mathbf k$ and vanishes for $\mathbf q\ne0$. This is the Hartree term. It would vanish at full Coulomb strength too, so scaling it by $a$ has no effect here. The second product needs $\mathbf k'=\mathbf k+\mathbf q$ and leaves
\begin{equation}
E_F=-\frac a2\sum_{\mathbf k\mathbf k'}V_{\mathbf k-\mathbf k'}
\sum_{ij}\rho_{ij}(\mathbf k)\rho_{ji}(\mathbf k').
\label{fockenergy}
\end{equation}

The mean-field matrix is defined by $\delta E=\sum_{\mathbf k ij}h_{ji}\,\delta\rho_{ij}$. Varying either factor in (\ref{fockenergy}) gives the same result, which cancels the factor $1/2$. The Fock contribution is therefore $-a\sum_{\mathbf k'}V_{\mathbf k-\mathbf k'}\rho_{ij}(\mathbf k')$. Let $\varepsilon_c,\varepsilon_v$ be the band energies without this contribution, and let the light enter as $-d\mathcal E(t)$ between the bands, with real dipole $d$. Writing $V$ for $V_{\mathbf k-\mathbf k'}$ and a prime for a quantity at $\mathbf k'$,
\begin{align}
h_{cc}&=\varepsilon_c-a\sum_{\mathbf k'}V f_e',\label{hcc}\\
h_{vv}&=\varepsilon_v-a\sum_{\mathbf k'}V(1-f_h'),\label{hvv}\\
h_{cv}&=-\Omega_{\mathbf k},\qquad
\Omega_{\mathbf k}=d\mathcal E+a\sum_{\mathbf k'}V p'.
\label{omega}
\end{align}
The semilocal part of the hybrid stays at its ground-state value inside $\varepsilon_{c,v}$. Its response is neglected and is sized below.

\subsection{The semiconductor Bloch equations}

The occupied orbitals obey $i\,\partial_t\psi_n=h\psi_n$. Differentiating $\rho=\sum_n\psi_n\psi_n^\dagger$ gives
\begin{equation}
i\dot\rho=\sum_n\left(h\psi_n\psi_n^\dagger-\psi_n\psi_n^\dagger h\right)=[h,\rho].
\label{liouville}
\end{equation}
For $a=1$ this is time-dependent Hartree--Fock theory (TDHF). For other $a$ it is its generalized Kohn--Sham form with scaled exchange.

The $cv$ element of the commutator is
\begin{align}
i\dot p&=(h_{cc}p+h_{cv}\rho_{vv})-(\rho_{cc}h_{cv}+p\,h_{vv})\nonumber\\
&=(h_{cc}-h_{vv})p-(1-f_h-f_e)\Omega_{\mathbf k}.
\label{praw}
\end{align}
The energy difference follows from (\ref{hcc}) and (\ref{hvv}):
\begin{equation}
h_{cc}-h_{vv}=
\underbrace{\varepsilon_c-\varepsilon_v+a\sum_{\mathbf k'}V}_{E_{\mathbf k}}
-a\sum_{\mathbf k'}V(f_e'+f_h').
\label{gap}
\end{equation}
The sum in $E_{\mathbf k}$ runs over the Brillouin zone. It is the exchange energy of the filled valence band, and it already belongs to the gap of the unexcited hybrid calculation. Counting it again as an excitation effect would be an error. The remaining term is the change due to carriers.

The $cc$ element is
\begin{equation}
i\dot f_e=h_{cv}\rho_{vc}-\rho_{cv}h_{vc}
=-\Omega p^*+p\,\Omega^*=-2i\,\mathrm{Im}(\Omega p^*).
\end{equation}
The $vv$ element has the opposite sign, $\dot\rho_{vv}=2\,\mathrm{Im}(\Omega p^*)$, and $\dot f_h=-\dot\rho_{vv}$. The semiconductor Bloch equations are thus
\begin{align}
i\dot p_{\mathbf k}&=\Big[E_{\mathbf k}-a\sum_{\mathbf k'}V(f_e'+f_h')\Big]p_{\mathbf k}
-(1-f_e-f_h)\Omega_{\mathbf k},\label{sbep}\\
\dot f_e&=\dot f_h=-2\,\mathrm{Im}(\Omega_{\mathbf k}p_{\mathbf k}^*).
\label{sbef}
\end{align}
The diagonal exchange lowers the transition energy when carriers are present. The off-diagonal exchange adds the field of all other coherences to the light. The factor $1-f_e-f_h$ expresses Pauli blocking.

Equations (\ref{sbep}) and (\ref{sbef}) were tested against full many-body commutators for a determinant on five $\mathbf k$ points. Three points were in band superpositions, one had both bands filled, and one was empty, so $f_e\ne f_h$ on some points. The largest difference in the rates was $1.7\times10^{-16}$ in model energy units. This confirms the equations at the instant when the state is a determinant. At later times the true interaction builds correlations, including scattering and dynamic screening, which the mean field omits.

Starting from the ground state, $f_e=f_h=f$. Equation (\ref{sbep}) gives $\mathrm{Re}(p^*\dot p)=-(1-2f)\mathrm{Im}(\Omega p^*)$, because the real transition energy contributes nothing to this real part. Hence
\begin{align}
\frac{d}{dt}\left[(1-2f)^2+4|p|^2\right]
&=-4(1-2f)\dot f+8\,\mathrm{Re}(p^*\dot p)\nonumber\\
&=8(1-2f)\,\mathrm{Im}(\Omega p^*)-8(1-2f)\,\mathrm{Im}(\Omega p^*)=0.
\label{bloch}
\end{align}
The bracket keeps its initial value, one. For a strong pulse that left the largest occupation near 0.9, the bracket at the end of a numerical propagation differed from one by at most $1.2\times10^{-9}$.

\subsection{Linear response and the Wannier equation}

For weak light, $p$ is of first order in $\mathcal E$. Equation (\ref{bloch}) then gives $f=|p|^2$ to leading order, so $f$ is of second order. In a weak-pulse test, doubling the field multiplied the momentum-summed coherence by 2.0000 and the summed occupation by 4.0000. Terms such as $fp$ are of third order and drop out:
\begin{equation}
i\dot p_{\mathbf k}=E_{\mathbf k}p_{\mathbf k}
-a\sum_{\mathbf k'}V_{\mathbf k-\mathbf k'}p_{\mathbf k'}-d\mathcal E.
\label{linear}
\end{equation}
The Coulomb term does not couple $p$ to $p^*$. Such a coupling would need vertices that change the band, and these were dropped before (\ref{interaction}). The Tamm--Dancoff form is therefore a consequence of the band-conserving model.

Near an isotropic direct gap, let
\begin{equation}
E_{\mathbf k}=E_g+\frac{k^2}{2\mu},\qquad
\frac1\mu=\frac1{m_e}+\frac1{m_h}.
\label{parabola}
\end{equation}
Without the light, set $p_{\mathbf k}=\phi_{\mathbf k}e^{-i(E_g-E_b)t}$. In a large crystal $\mathcal V^{-1}\sum_{\mathbf k'}$ becomes $\int d^3k'/(2\pi)^3$, and (\ref{linear}) reads
\begin{equation}
\frac{k^2}{2\mu}\phi_{\mathbf k}
-a\int\frac{d^3k'}{(2\pi)^3}\frac{4\pi}{|\mathbf k-\mathbf k'|^2}\phi_{\mathbf k'}
=-E_b\phi_{\mathbf k}.
\label{kwannier}
\end{equation}
The integral may be extended over all momenta if $\phi_{\mathbf k}$ is confined to a small part of the Brillouin zone. Define $\phi(\mathbf r)=\int d^3k\,e^{i\mathbf k\cdot\mathbf r}\phi_{\mathbf k}/(2\pi)^3$. The factor $k^2$ becomes $-\nabla^2$. The convolution becomes a product, and the transform of $4\pi/q^2$ is $1/r$. The result is the Wannier equation,
\begin{equation}
\left[-\frac{\nabla^2}{2\mu}-\frac ar\right]\phi(\mathbf r)=-E_b\phi(\mathbf r).
\label{wannier}
\end{equation}

For the trial function $\phi=e^{-r/R}$, $\nabla^2\phi=(R^{-2}-2/(rR))\phi$, and therefore
\begin{equation}
-\frac1{2\mu R^2}+\frac1r\left(\frac1{\mu R}-a\right)=-E_b .
\end{equation}
This holds at every $r$ if the bracket vanishes:
\begin{equation}
R=\frac1{\mu a},\qquad E_b=\frac1{2\mu R^2}=\frac{\mu a^2}{2}.
\label{binding}
\end{equation}
To see that no state lies lower, take any real normalized $\phi$ and expand a square:
\begin{align}
0&\le\int d^3r\left|\nabla\phi+\hat{\mathbf r}\frac{\phi}{R}\right|^2\nonumber\\
&=\int d^3r\,|\nabla\phi|^2+\frac1{R^2}-\frac2R\int d^3r\,\frac{\phi^2}{r}.
\label{square}
\end{align}
The last term comes from integrating $\hat{\mathbf r}\cdot\nabla\phi^2/R$ by parts with $\nabla\cdot\hat{\mathbf r}=2/r$. Dividing by $2\mu$ and using $1/(\mu R)=a$ shows that the energy is at least $-\mu a^2/2$.

Diagonalizing (\ref{kwannier}) on a momentum mesh tests the law independently. For the pairs $(\mu,a)$, $(2\mu,a)$ and $(\mu,2a)$, with the values of the example below, the largest relative error was $6.2\times10^{-7}$. Weak-pulse propagation of the nonlinear equations gave a line at $-0.4995\,\mu a^2$ from the gap, against $-0.5\,\mu a^2$.

\subsection{Which part of the functional binds}

The power $a^2$ has a simple origin. A smaller $a$ weakens the attraction and also enlarges the orbit, so the mean attraction $a/R=\mu a^2$ falls twice. The kinetic energy returns half of it. Binding is measured from the gap of the same hybrid calculation, whose $E_g$ and $\mu$ may themselves change with $a$.

In a crystal the long-range attraction is weakened by polarization. Equation (\ref{wannier}) has the usual screened form if $a$ is chosen as $1/\epsilon$, with $\epsilon$ the relevant dielectric constant. TDHF does not supply this choice.

The long-range tail matters as well. If the exchange is cut to $a\,\mathrm{erfc}(\omega r)/r$, the zero-energy $s$-wave equation for $u=r\phi$ is
\begin{equation}
u''=-2\mu a\,\frac{\mathrm{erfc}(\omega r)}r\,u,\qquad u(0)=0,\quad u'(0)=1.
\label{short}
\end{equation}
While $u$ is positive it is concave, so $u\le r$. Integrating (\ref{short}) then gives
\begin{equation}
u'(r)\ge1-2\mu a\int_0^\infty\mathrm{erfc}(\omega s)\,ds
=1-\frac{2\mu a}{\omega\sqrt\pi}.
\label{slope}
\end{equation}
If the right side is positive, $u$ has no node and there is no $s$-wave bound state. Higher angular momenta add a repulsion and cannot bind either. For the HSE06 form, $a=0.25$ and $\omega=0.11$ per bohr, with $\mu=0.0583$, the right side is 0.85. Integration of (\ref{short}) gives a final slope of 0.857. With the attraction made 20 times stronger the slope becomes $-0.233$, which signals a bound state. The range $1/\omega$ is about 9 bohr, or 0.5~nm, close to a lattice constant. The envelope model is strained at that distance, so the result concerns this continuum model and is not a full HSE06 calculation.

\subsection{The renormalized Rabi energy below the gap}

Let the field be $\mathcal E_0\cos\omega_Lt$ with $\omega_L=E_g-\Delta$. Its resonant part is $(\mathcal E_0/2)e^{-i\omega_Lt}$, so the bare Rabi energy is $\Omega_b=d\mathcal E_0/2$. With $p\propto e^{-i\omega_Lt}$, the Fourier transform of (\ref{linear}) is
\begin{equation}
\left[-\frac{\nabla^2}{2\mu}-\frac ar+\Delta\right]p(\mathbf r)=\Omega_b\delta(\mathbf r).
\label{green}
\end{equation}
Away from the origin write $p=u/r$, and set $\kappa=\sqrt{2\mu\Delta}$ and $x=2\kappa r$. Then
\begin{equation}
\frac{d^2u}{dx^2}=\left(\frac14-\frac\nu x\right)u,\qquad
\nu=\frac{\mu a}{\kappa}=\sqrt{\frac{E_b}{\Delta}} .
\end{equation}
The decaying solution is the Whittaker function $W_{\nu,1/2}(x)$, which equals $1/\Gamma(1-\nu)$ at $x=0$. The delta source requires $p\to\mu\Omega_b/(2\pi r)$ at small $r$, so
\begin{equation}
p(r)=\frac{\mu\Omega_b}{2\pi r}\Gamma(1-\nu)W_{\nu,1/2}(2\kappa r).
\end{equation}
At $k=0$, (\ref{linear}) reduces to $\Omega_{k=0}=\Delta\,p_{k=0}$, where $p_{k=0}=\int d^3r\,p(r)$. Since $2\mu\Delta/\kappa^2=1$,
\begin{equation}
\frac{\Omega_{k=0}}{\Omega_b}
=2\mu\Delta\,\Gamma(1-\nu)\int_0^\infty rW\,dr
=\frac{\Gamma(1-\nu)}4\int_0^\infty xW_{\nu,1/2}(x)\,dx .
\label{enhancement}
\end{equation}
Far below the gap $\nu\to0$ and $W\to e^{-x/2}$. The integral is then 4 and the bare value returns. The first correction follows by putting the free response $p_k=\Omega_b/(k^2/2\mu+\Delta)$ into (\ref{omega}):
\begin{equation}
\frac{\Omega_{k=0}}{\Omega_b}\simeq
1+\frac{2a}\pi\int_0^\infty\frac{dk}{k^2/(2\mu)+\Delta}=1+2\nu .
\label{first}
\end{equation}
As $\nu\to1$ the light reaches the exciton and the gamma function diverges. Damping or nonlinear terms must then be restored.

\subsection{An example in the regime of GaAs}

Take the rough values $m_e=0.067$, $m_h=0.45$ for the heavy hole, $E_g=1.5$~eV, $d=0.6\,e\,$nm and $a=0.08$, so that $1/a=12.5$. Then
\begin{align}
\mu&=\left(\frac1{0.067}+\frac1{0.45}\right)^{-1}=0.0583,\\
E_b&=\frac{0.0583\,(0.08)^2}{2}=1.87\times10^{-4}\ \text{hartree}=5.08\ \text{meV}.
\end{align}
The radius is $1/(\mu a)=11.3$~nm, and the line lies at 1.495~eV. Doubling the momentum mesh from 100 to 200 points changed the binding by $-2.2\times10^{-5}$~meV.

With $\mu$ held fixed, $a=0.25$ gives 49.6~meV and full exchange, $a=1$, gives 793~meV. In the latter case the radius shrinks to 0.9~nm, near the lattice constant of about 0.57~nm, and the envelope approximation is no longer safe.

For light 20~meV below the gap, $\nu=\sqrt{5.08/20}=0.504$. An optical amplitude of 0.001~MV/cm gives $\Omega_b=0.030$~meV. Equation (\ref{enhancement}) gives an enhancement of 3.62, as does direct solution in momentum space, and the renormalized Rabi energy is 0.109~meV. The first-order value from (\ref{first}) is only 2.01, so repeated electron-hole attraction matters even at this detuning. The coherence is $|p_{k=0}|=0.109/20=0.005$, which justifies the linear treatment.

For an incoherent plasma, the exchange part of the gap shift at $k=0$ follows from (\ref{sbep}). The measure $k'^2dk'$ cancels the Coulomb factor $1/k'^2$:
\begin{equation}
\delta E_g=-\frac{2a}\pi\int_0^\infty(f_e+f_h)\,dk
\;\xrightarrow{T=0}\;-\frac{4a}\pi(3\pi^2n)^{1/3}.
\label{shift}
\end{equation}
Here $n$ is the density of each carrier species, including both spins. For $10^{14}$~cm$^{-3}$ free carriers of each kind at 10~K this part is $-0.11$~meV, while the zero-temperature formula gives $-2.1$~meV. At fixed density, filling the lowest momenta maximizes $\int f\,dk$; thermal spreading reduces it.

The mean field omits the correlation part of the shift. With static Debye screening of length $\lambda=55$~nm, this part is about $-a/\lambda$ in atomic units, or $-2.1$~meV, so it dominates the real gap shift here. Its closeness to the zero-temperature exchange value is accidental. The Debye formula is stretched at these conditions: $a/\lambda$ is 2.4 times the thermal energy, a Debye sphere holds only about 0.14 carriers, and the electron thermal wavelength of 91~nm exceeds $\lambda$. The quantum ring sum (random-phase approximation) for nondegenerate carriers gives $-1.7$~meV, so the value is a rough size only. The example also assumes carriers that have not yet bound: in thermal equilibrium at this total density and temperature, an ideal-gas (Saha) estimate leaves only about 16\% of the pairs free. Including the gap lowering by the free carriers raises this to roughly 30\%. The shift in (\ref{shift}) is not the displacement of the exciton line, since Pauli blocking also weakens the attraction.

\subsection{What the example leaves out}

The exciton binding measured in GaAs is roughly 4~meV. A large correction in that direction comes from the valence bands, which are degenerate at the zone centre. Averaging the inverse heavy- and light-hole masses, with 0.08 for the light hole, lowers the model binding at the same $a$ from 5.08 to 3.91~meV. This average is itself an approximation to coupled, warped bands; restoring the heavy--light coupling in the spherical approximation, with the same masses, raises the value to 4.10~meV. The choice of screening acts the other way: leaving out lattice polarization, with a dielectric constant of 11, gives 6.56~meV at the heavy-hole mass.

The next three corrections are smaller. With $|\phi(0)|^2=1/(\pi R^3)$, the macroscopic Hartree field shifts a longitudinally polarized exciton by an amount of order $8\pi d^2|\phi(0)|^2/\epsilon=0.23$~meV. With the averaged hole mass the orbit is larger and the estimate falls to 0.10~meV. This shift is absent for the transverse polarization that light excites. Here $1/\epsilon=0.08$ is the screening by the crystal, equal in number to $a$ in this example; a hybrid functional itself does not scale the Hartree term. The semilocal exchange kernel acts at contact and is of order 0.006~meV, estimated from the mean valence density. A conduction-band correction of relative size (kinetic energy)/$E_g$ gives about 0.06~meV when treated to first order. For the detuned light, the bare antiresonant amplitude is 0.7\% of the resonant one.

Temperature and static fields restrict use more strongly. The thermal energy is 0.86~meV at 10~K but 25.9~meV at 300~K, five times the binding, so a bound exciton is then easily ionized. The field scale $E_b/(eR)$ is 0.0045~MV/cm; tunnelling ionizes the pair well below it. At one fifth of this field, the hydrogen-like ground state lives only about 4.5~ps. The equations above contain no static field and do not describe this. For the plasma above, the carrier screening length is 55~nm, about five times the exciton radius. Even so, replacing $a/r$ by the statically screened attraction $a\,e^{-r/\lambda}/r$ lowers the binding, measured from the shifted gap, from 5.08 to 3.26~meV. Static screening that depends on wave number gives 3.35~meV instead, and the static picture is itself rough because the plasma energy, 0.44~meV, lies far below the binding. At higher density the ratio of screening length to radius falls and the reduction grows. The numerical output lists the inputs and most of these values.

\section*{Calculated quantities}
\begin{verbatim}
Bloch equations vs exact commutators, max error: 1.7e-16
Strong pulse: largest occupation 0.910
Strong pulse: Bloch-length error 1.2e-09
Field doubled: p grows by 2.0000, f by 4.0000
Line from time signal, units of mu a^2: -0.4995 (theory -0.5)
Binding law, worst relative error: 6.2e-07
Input masses: electron 0.067, heavy hole 0.45, light hole 0.08
Input Fock fraction a: 0.08; 1/a: 12.5
Input gap: 1.5 eV; dipole: 0.6 e nm
Reduced mass mu: 0.05832 electron masses
Binding mu a^2/2: 1.8662e-04 hartree = 5.078 meV
Binding by diagonalization, 200 points: 5.0781 meV
Mesh shift, 100 to 200 points: -2.2e-05 meV
Exciton radius 1/(mu a): 11.34 nm
Exciton line: 1.4949 eV
Same mass, a = 0.25: binding 49.6 meV
Same mass, a = 1: binding 793 meV
HSE06 form (a 0.25, omega 0.11/bohr): end slope 0.857
Control, 20 times stronger: end slope -0.233
Light below gap by: 20.0 meV; nu = 0.5039
Optical field amplitude: 0.001 MV/cm
Bare Rabi energy d E0/2: 0.0300 meV
Rabi enhancement at k=0, k space: 3.6177
Rabi enhancement at k=0, Green function: 3.6177
Renormalized Rabi energy: 0.1085 meV
Plasma: 1e+14 cm^-3 at 10.0 K
Exchange gap shift at k=0, thermal: -0.1085 meV
Exchange gap shift at k=0, zero temperature: -2.106 meV
Sizes of neglected effects:
  carrier screening length: 54.7 nm
  thermal energy at 10.0 K: 0.862 meV
  thermal energy at 300 K: 25.85 meV
  ionizing field scale: 0.00448 MV/cm
  binding with averaged hole mass: 3.907 meV
  input electronic dielectric constant: 11.0
  binding without lattice screening: 6.557 meV
  band nonparabolicity: 0.065 meV
  Hartree local field: 0.227 meV
  input lattice constant: 0.565 nm
  semilocal exchange kernel: 0.0060 meV
  antiresonant/resonant amplitude: 0.0067
\end{verbatim}
